# Why Near-Interface Oxide Traps Hurt 4H-SiC Channels More Than 3C-SiC: verification in Python

```python
# Result under test: an oxide trap at fixed depth D below the SiO2 conduction edge
# sits at (offset - D) from the SiC conduction edge. For D near the 4H offset and
# well below the 3C offset, a 4H channel fills it and a 3C channel does not, until
# the oxide field pulls deep traps below the Fermi level.
# Symbols: e_s = E_F - E_C at the interface (eV); phi = oxide potential (V);
# field in V/nm (0.1 V/nm = 1 MV/cm); sheet density in nm^-2; volume density in nm^-3.
# Material and trap inputs are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

KB = sc.k / sc.e                                  # eV/K
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
QE = sc.e / sc.epsilon_0 * 1e9                    # e/eps0, V nm
EPS_OX, EPS_S = 3.9, 9.7
T_OX, N_A, N_TRAP = 50.0, 1e17 * 1e-21, 4e18 * 1e-21
D_TRAP, M_OX, TAU0 = 2.8, 0.42, 1e-10
LN2 = np.log(2.0)
# valleys: (number, mass normal to interface, in-plane density-of-states mass)
H4 = dict(gap=3.26, offset=2.7, valleys=[(3, 0.33, np.sqrt(0.57 * 0.31))])
C3 = dict(gap=2.36, valleys=[(1, 0.68, 0.25), (2, 0.25, np.sqrt(0.68 * 0.25))])
C3["offset"] = H4["offset"] + H4["gap"] - C3["gap"]   # aligned valence bands
AIRY = -ai_zeros(12)[0]
Y = np.linspace(0, 9, 361)


def kappa(barrier):
    return np.sqrt(M_OX * barrier / H2)


def reach_at(time):
    return np.log(time / TAU0) / (2 * kappa(D_TRAP))


REACH = reach_at(1e3)


def fermi_integral(j, eta):
    """Normalized Fermi-Dirac integral, with x = y^2 substituted."""
    eta = np.asarray(eta, float)
    f = Y**(2 * j + 1) * expit(eta[..., None] - Y**2)
    return 2 / gamma(j + 1) * f.sum(axis=-1) * (Y[1] - Y[0])


def band_density(mat, kT):
    s = sum(g * m2 * np.sqrt(mz) for g, mz, m2 in mat["valleys"])
    return 2 * (kT / (4 * np.pi * H2))**1.5 * s


def bending(mat, e_s, kT):
    n_v = 2 * (kT / (4 * np.pi * H2))**1.5        # hole mass taken as m0
    return mat["gap"] - kT * np.log(n_v / N_A) + e_s


def classical_field(mat, e_s, kT):
    e_s = np.asarray(e_s, float)
    energy = N_A * (bending(mat, e_s, kT) - kT)
    energy = energy + kT * band_density(mat, kT) * fermi_integral(1.5, e_s / kT)
    return np.sqrt(2 * QE / EPS_S * energy)


def classical_free(mat, e_s, kT):
    e = np.linspace(e_s - 30 * kT, e_s, 601)
    n = band_density(mat, kT) * fermi_integral(0.5, e / kT)
    return simpson(n / classical_field(mat, e, kT), x=e)


def subband_levels(mz, field):
    return AIRY * (H2 / mz * field**2)**(1 / 3)


def quantum_free(mat, e_s, kT):
    """Triangular-well subbands; returns free and depletion sheet densities."""
    dep = np.sqrt(2 * EPS_S * N_A * bending(mat, 0.0, kT) / QE)

    def excess(n):
        field = QE / EPS_S * (dep + n / 2)
        total = 0.0
        for g, mz, m2 in mat["valleys"]:
            u = (e_s - subband_levels(mz, field)) / kT
            total += g * m2 * kT / (2 * np.pi * H2) * np.logaddexp(0, u).sum()
        return total - n
    return brentq(excess, 0.0, 2.0, xtol=1e-13), dep


def march(e_s, f0, levels, weights, density, reach, kT, steps):
    """Runge-Kutta solution of Poisson's equation through the trap layer."""
    h = reach / steps
    phi, f = np.zeros(steps + 1), np.full(steps + 1, float(f0))

    def slope(p):
        occ = weights @ expit((e_s - levels + p) / kT + LN2)
        return QE / EPS_OX * density * occ
    for i in range(steps):
        p, v = phi[i], f[i]
        a1 = slope(p)
        a2 = slope(p + h / 2 * v)
        a3 = slope(p + h / 2 * v + h * h / 4 * a1)
        a4 = slope(p + h * v + h * h / 2 * a2)
        phi[i + 1] = p + h * v + h * h / 6 * (a1 + a2 + a3)
        f[i + 1] = v + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    return phi, f


def solve(mat, gate_field, depth=D_TRAP, offset=None, reach=REACH, density=N_TRAP,
          temp=300.0, quantum=False, spread=0.0, steps=120):
    kT = KB * temp
    offset = mat["offset"] if offset is None else offset
    grid = np.linspace(-4, 4, 81) if spread else np.zeros(1)
    weights = np.exp(-grid**2 / 2)
    weights = weights / weights.sum()
    levels = offset - depth + spread * grid

    def state(e_s):
        if quantum:
            fs = QE / EPS_S * sum(quantum_free(mat, e_s, kT))
        else:
            fs = float(classical_field(mat, e_s, kT))
        f0 = EPS_S / EPS_OX * fs
        return f0, *march(e_s, f0, levels, weights, density, reach, kT, steps)
    e_s = brentq(lambda e: state(e)[2][-1] - gate_field, -0.6, 0.6, xtol=1e-12)
    f0, phi, f = state(e_s)
    v_ox = phi[-1] + f[-1] * (T_OX - reach)
    free = quantum_free(mat, e_s, kT)[0] if quantum else classical_free(mat, e_s, kT)
    trapped = EPS_OX / QE * (f[-1] - f0)
    return dict(e_s=e_s, f0=f0, phi=phi, f=f, free=free, trapped=trapped,
                frac=trapped / (density * reach) if density else 0.0,
                shift=v_ox - f0 * T_OX, vg=bending(mat, e_s, kT) + v_ox,
                level=offset - depth)


KT = KB * 300.0
F_MAIN = 0.2
a, c = solve(H4, F_MAIN), solve(C3, F_MAIN)
a0, c0 = solve(H4, F_MAIN, density=0.0), solve(C3, F_MAIN, density=0.0)

# Fermi integrals against their definition
for j, eta in ((0.5, -3.0), (0.5, 2.0), (1.5, 6.0)):
    ref = quad(lambda x: x**j * expit(eta - x), 0, 60, limit=200)[0] / gamma(j + 1)
    assert abs(fermi_integral(j, eta) / ref - 1) < 1e-6

# occupancy against an explicit sum over empty, spin-up and spin-down states
for gap_to_fermi in (-0.05, 0.0, 0.08):
    wt = np.exp(-np.array([0.0, gap_to_fermi, gap_to_fermi]) / KT)
    mean = (wt * np.array([0, 1, 1])).sum() / wt.sum()
    assert abs(mean - expit(-gap_to_fermi / KT + LN2)) < 1e-12

# free density against direct integration of Poisson's equation in depth
for mat, r in ((H4, a), (C3, c)):
    nc = band_density(mat, KT)

    def poisson(z, s):
        n = nc * float(fermi_integral(0.5, s[0] / KT))
        return [-s[1], -QE / EPS_S * (N_A + n), n]
    start = [r["e_s"], float(classical_field(mat, r["e_s"], KT)), 0.0]
    end = solve_ivp(poisson, (0, 15), start, rtol=1e-8, atol=1e-11).y[:, -1]
    assert abs(end[2] / r["free"] - 1) < 1e-3

# oxide march against the closed first integral; shift against the charge moment
high = solve(C3, 0.4)
for r in (a, high):
    u = (r["e_s"] - r["level"] + r["phi"]) / KT + LN2
    gain = 2 * QE / EPS_OX * N_TRAP * KT * (np.logaddexp(0, u[-1]) - np.logaddexp(0, u[0]))
    assert abs((r["f"][-1]**2 - r["f0"]**2) / gain - 1) < 1e-4
    x = np.linspace(0, REACH, len(u))
    moment = QE / EPS_OX * simpson(N_TRAP * expit(u) * (T_OX - x), x=x)
    assert abs(moment / r["shift"] - 1) < 1e-3

# sharp filling depth against the full finite-temperature solution
x_c = (high["level"] - high["e_s"] - KT * LN2) / high["f0"]
assert abs(N_TRAP * (REACH - x_c) / high["trapped"] - 1) < 0.02

# tunnelling decay constant against a finite-difference bound state
h = 0.005
z = np.arange(1, 1600) * h
v = np.where(z < 1.0, 0.0, 3.2)
t = H2 / M_OX / h**2
en, psi = eigh_tridiagonal(v + 2 * t, np.full(len(z) - 1, -t), select="i", select_range=(0, 0))
i1, i2 = np.searchsorted(z, [1.5, 2.5])
decay = -2 * np.log(abs(psi[i2, 0] / psi[i1, 0])) / (z[i2] - z[i1])
assert abs(decay / (2 * kappa(3.2 - en[0])) - 1) < 2e-3

# triangular-well level against a finite-difference solution
h = 0.02
z = np.arange(1, 1500) * h
t = H2 / 0.33 / h**2
en = eigh_tridiagonal(0.05 * z + 2 * t, np.full(len(z) - 1, -t), eigvals_only=True,
                      select="i", select_range=(0, 1))
assert np.allclose(en, subband_levels(0.33, 0.05)[:2], rtol=2e-3)

# the contrast, and its cause: exchange only the offsets
swap_c = solve(C3, F_MAIN, offset=H4["offset"])
swap_a = solve(H4, F_MAIN, offset=C3["offset"])
assert a["frac"] > 0.9 and c["frac"] < 0.01
assert swap_c["frac"] > 0.9 and swap_a["frac"] < 0.01
# no contrast for levels below both edges or far above both
deep = [solve(m, F_MAIN, depth=3.8) for m in (H4, C3)]
shallow = [solve(m, F_MAIN, depth=2.0) for m in (H4, C3)]
assert min(r["frac"] for r in deep) > 0.9
assert max(r["frac"] for r in shallow) < 0.05
# at fixed gate field the trapped electrons are missing from the channel
assert abs((a0["free"] - a["free"]) / a["trapped"] - 1) < 0.03

# logarithmic drift in 4H; 10 % allowed because the traps are not quite full
early = [solve(m, F_MAIN, reach=reach_at(1.0)) for m in (H4, C3)]
dx = np.log(1e3) / (2 * kappa(D_TRAP))
log_law = QE / EPS_OX * N_TRAP * dx * (T_OX - REACH + dx / 2)
assert abs((a["shift"] - early[0]["shift"]) / log_law - 1) < 0.10

# field dependence, and the size of neglected effects
sweep = [(f, solve(H4, f), solve(C3, f), solve(C3, f, quantum=True)) for f in (0.2, 0.3, 0.4)]
assert sweep[0][2]["frac"] < sweep[1][2]["frac"] < sweep[2][2]["frac"]
assert sweep[2][2]["frac"] > 0.1
aq, cq = solve(H4, F_MAIN, quantum=True), sweep[0][3]
assert aq["frac"] > 0.9 and cq["frac"] < 0.05
spread = [solve(m, F_MAIN, spread=0.15) for m in (H4, C3)]
both = [solve(m, F_MAIN, spread=0.15, quantum=True) for m in (H4, C3)]
assert both[1]["trapped"] < 0.5 * both[0]["trapped"]
hot = [solve(m, F_MAIN, temp=448.0) for m in (H4, C3)]
d_low = [solve(m, F_MAIN, depth=2.6) for m in (H4, C3)]
d_high = [solve(m, F_MAIN, depth=3.0) for m in (H4, C3)]


def edge_reach(mat):
    """Reach if capture tunnels from the channel band edge through the tilted barrier."""
    def action(x):
        return 2 * quad(lambda s: kappa(mat["offset"] - F_MAIN * s), 0, x)[0]
    return brentq(lambda x: action(x) - np.log(1e3 / TAU0), 0.5, 6.0)


edge = [edge_reach(m) for m in (H4, C3)]
edge_run = [solve(m, F_MAIN, reach=x) for m, x in zip((H4, C3), edge)]
n_v = 2 * (KT / (4 * np.pi * H2))**1.5
b = 4 * np.exp(0.2 / KT) / n_v                    # acceptor level 0.2 eV, degeneracy 4
holes = (np.sqrt(1 + 4 * b * N_A) - 1) / (2 * b)
ion_shift = KT * np.log(N_A / holes)
through = 2 * quad(lambda s: kappa(max(H4["offset"] - 0.4 * s, 0.0)), 0, H4["offset"] / 0.4)[0]
fine = [solve(m, F_MAIN, steps=240) for m in (H4, C3)]
conv = [abs(r2["trapped"] / r1["trapped"] - 1) for r1, r2 in zip((a, c), fine)]
assert max(conv) < 1e-3


def pair(label, runs):
    print(f"{label}: 4H {runs[0]['trapped']*1e14:.3g}, 3C {runs[1]['trapped']*1e14:.3g} cm^-2")


print(f"gaps: 4H {H4['gap']:.2f}, 3C {C3['gap']:.2f} eV")
print(f"offsets to SiO2: 4H {H4['offset']:.2f}, 3C {C3['offset']:.2f} eV")
print(f"trap depth below SiO2 edge: {D_TRAP:.2f} eV")
print(f"trap minus SiC edge at x=0: 4H {a['level']:+.2f}, 3C {c['level']:+.2f} eV")
print(f"trap density {N_TRAP*1e21:.1e}, acceptors {N_A*1e21:.1e} cm^-3")
print(f"oxide {T_OX:.0f} nm; permittivity: oxide {EPS_OX}, SiC {EPS_S}")
print(f"oxide mass {M_OX} m0; attempt time {TAU0:.0e} s; kT {KT:.5f} eV")
print(f"decay constant kappa: {kappa(D_TRAP):.3f} nm^-1")
print(f"reach: 1 s {reach_at(1.0):.3f}, 1000 s {REACH:.3f} nm")
print(f"reach gained per decade of time: {np.log(10)/(2*kappa(D_TRAP)):.3f} nm")
print(f"traps within 1000 s reach: {N_TRAP*REACH*1e14:.4g} cm^-2")
print(f"main gate-side field: {F_MAIN*10:.1f} MV/cm; 300 K")
print(f"total induced charge: {EPS_OX*F_MAIN/QE*1e14:.4g} cm^-2")
for name, r, r0, e in (("4H", a, a0, early[0]), ("3C", c, c0, early[1])):
    print(f"{name} E_F - E_C(0): {r['e_s']:+.4f} eV; V_G - V_FB: {r['vg']:.2f} V")
    print(f"{name} interface oxide field: {r['f0']*10:.3f} MV/cm")
    print(f"{name} trap minus E_F at 1000 s reach: {r['level']-r['phi'][-1]-r['e_s']:+.3f} eV")
    print(f"{name} trapped: {r['trapped']*1e14:.4g} cm^-2; filled fraction {r['frac']:.3g}")
    print(f"{name} free: no traps {r0['free']*1e14:.4g}, with {r['free']*1e14:.4g} cm^-2")
    print(f"{name} free-electron loss: {100*(1-r['free']/r0['free']):.3g} %")
    print(f"{name} charged traps per free electron: {r['trapped']/r['free']:.3g}")
    print(f"{name} voltage shift: 1 s {e['shift']:.3g}, 1000 s {r['shift']:.3g} V")
print(f"offsets exchanged, filled: 4H {swap_a['frac']:.3g}, 3C {swap_c['frac']:.3g}")
print(f"trap 3.8 eV deep, filled: 4H {deep[0]['frac']:.3g}, 3C {deep[1]['frac']:.3g}")
print(f"trap 2.0 eV deep, filled: 4H {shallow[0]['frac']:.3g}, 3C {shallow[1]['frac']:.3g}")
for f, r4, r3, rq in sweep:
    xc = (r3["level"] - r3["e_s"] - KT * LN2) / r3["f0"]
    print(f"{f*10:.0f} MV/cm filled: 4H {r4['frac']:.3g}, 3C {r3['frac']:.3g}, "
          f"3C quantum {rq['frac']:.3g}; 3C x_c {xc:.2f} nm")
print(f"quantum E_F - E_C(0): 4H {aq['e_s']:+.3f}, 3C {cq['e_s']:+.3f} eV")
pair("trapped, quantum channel", (aq, cq))
pair("trapped, 0.15 eV level spread", spread)
pair("trapped, spread and quantum", both)
pair("trapped, 448 K", hot)
pair("trapped, trap depth 2.6 eV", d_low)
pair("trapped, trap depth 3.0 eV", d_high)
print(f"reach from channel edge: 4H {edge[0]:.2f}, 3C {edge[1]:.2f} nm")
pair("trapped, channel-edge reach", edge_run)
print(f"bulk Fermi shift, partial ionization: {ion_shift:.3f} eV")
print(f"log10 tunnelling through oxide, 4H, 4 MV/cm: {-through/np.log(10):.1f}")
print(f"change on halving step: 4H {conv[0]:.1e}, 3C {conv[1]:.1e} (relative)")
print("done: every assertion held")
```

It prints:

```
gaps: 4H 3.26, 3C 2.36 eV
offsets to SiO2: 4H 2.70, 3C 3.60 eV
trap depth below SiO2 edge: 2.80 eV
trap minus SiC edge at x=0: 4H -0.10, 3C +0.80 eV
trap density 4.0e+18, acceptors 1.0e+17 cm^-3
oxide 50 nm; permittivity: oxide 3.9, SiC 9.7
oxide mass 0.42 m0; attempt time 1e-10 s; kT 0.02585 eV
decay constant kappa: 5.556 nm^-1
reach: 1 s 2.072, 1000 s 2.694 nm
reach gained per decade of time: 0.207 nm
traps within 1000 s reach: 1.078e+12 cm^-2
main gate-side field: 2.0 MV/cm; 300 K
total induced charge: 4.311e+12 cm^-2
4H E_F - E_C(0): +0.0147 eV; V_G - V_FB: 13.06 V
4H interface oxide field: 1.500 MV/cm
4H trap minus E_F at 1000 s reach: -0.586 eV
4H trapped: 1.077e+12 cm^-2; filled fraction 1
4H free: no traps 2.488e+12, with 1.414e+12 cm^-2
4H free-electron loss: 43.2 %
4H charged traps per free electron: 0.762
4H voltage shift: 1 s 1.88, 1000 s 2.43 V
3C E_F - E_C(0): +0.0479 eV; V_G - V_FB: 12.27 V
3C interface oxide field: 2.000 MV/cm
3C trap minus E_F at 1000 s reach: +0.213 eV
3C trapped: 2.693e+07 cm^-2; filled fraction 2.5e-05
3C free: no traps 2.775e+12, with 2.775e+12 cm^-2
3C free-electron loss: 0.000968 %
3C charged traps per free electron: 9.7e-06
3C voltage shift: 1 s 4.9e-07, 1000 s 5.93e-05 V
offsets exchanged, filled: 4H 1.84e-05, 3C 1
trap 3.8 eV deep, filled: 4H 1, 3C 1
trap 2.0 eV deep, filled: 4H 0.000867, 3C 0
2 MV/cm filled: 4H 1, 3C 2.5e-05, 3C quantum 0.000492; 3C x_c 3.67 nm
3 MV/cm filled: 4H 1, 3C 0.119, 3C quantum 0.22; 3C x_c 2.38 nm
4 MV/cm filled: 4H 1, 3C 0.349, 3C quantum 0.445; 3C x_c 1.75 nm
quantum E_F - E_C(0): 4H +0.091, 3C +0.125 eV
trapped, quantum channel: 4H 1.08e+12, 3C 5.3e+08 cm^-2
trapped, 0.15 eV level spread: 4H 1.03e+12, 3C 1.57e+10 cm^-2
trapped, spread and quantum: 4H 1.06e+12, 3C 3.89e+10 cm^-2
trapped, 448 K: 4H 1.07e+12, 3C 3.08e+08 cm^-2
trapped, trap depth 2.6 eV: 4H 9.14e+11, 3C 1.18e+04 cm^-2
trapped, trap depth 3.0 eV: 4H 1.08e+12, 3C 3.56e+10 cm^-2
reach from channel edge: 4H 2.91, 3C 2.46 nm
trapped, channel-edge reach: 4H 1.16e+12, 3C 4.48e+06 cm^-2
bulk Fermi shift, partial ionization: 0.049 eV
log10 tunnelling through oxide, 4H, 4 MV/cm: -21.3
change on halving step: 4H 3.2e-11, 3C 2.9e-07 (relative)
done: every assertion held
```
